**Periodic copies and the LO-TO splitting of a polar sheet**

The program tests the formula \(\omega_L^2=\omega_T^2+Sy/(1+ry)\) with \(y=q\coth(qL/2)\) for polar sheets repeated at spacing \(L\). Here \(q\) is the in-plane wavevector, \(r\) the electronic screening length, and \(S=4\pi Z^2/(A\mu)\) in Rydberg units, with Born charge \(Z\), cell area \(A\) and reduced mass \(\mu\). It asserts the single-sheet kernel by real-space integration, the sums over copies with and without a Coulomb cutoff, and the limit \(2S/(L+2r)\) at \(\Gamma\). An Ewald sum over a lattice of polarizable point dipoles is compared with the formula, including its dependence on direction. The output shows that the plain factor \(\coth(qL/2)\) describes rigid ions and fails when the electrons respond. For rough parameters in the regime of monolayer hafnium disulfide and \(L=2\) nm, the spurious splitting at \(\Gamma\) is 15.6 meV. The last part sizes the effects of thickness, substrate, free carriers, retardation and TO dispersion.

## Check in Python

```python
"""
Result under test: polar sheets repeated along z with spacing L, moving in phase,
have longitudinal optical (LO) frequencies
    w_LO^2 = w_TO^2 + S*y/(1 + r*y),    y = q*coth(q*L/2),
which tends to w_TO^2 + 2*S/(L + 2*r) as q -> 0; a single sheet has y = q.
Symbols: q in-plane wavevector, k wavevector along z, r screening length,
S = 4*pi*Z^2/(A*mu) in Rydberg units (e^2 = 2, hbar = 1, electron mass 1/2),
Z Born charge, A cell area, mu reduced mass, w_TO transverse frequency.
Charges are counted in e; forces are energy gradients for a unit charge.
"""
import numpy as np
import sympy as sp
import mpmath as mp
from scipy import constants as const
from scipy.linalg import solve_banded
from scipy.optimize import brentq
from scipy.special import erfc

pi = np.pi


def copy_factor(q, L, k=0.0):
    """Factor by which periodic copies multiply the kernel of one sheet."""
    if np.isinf(L):
        return 1.0
    if k == 0.0:
        return 1 / np.tanh(q * L / 2)
    return np.sinh(q * L) / (np.cosh(q * L) - np.cos(k * L))


def squared_shift(y, S, r):
    return S * y / (1 + r * y)


# ---- Kernel of one sheet, by real-space integration of 2/R ----
q_test, z_test = 1.3, 0.7
integral = mp.quadosc(
    lambda s: 4 * mp.pi * s * mp.besselj(0, q_test * s) / mp.sqrt(s**2 + z_test**2),
    [0, mp.inf], zeros=lambda n: mp.pi * (n - 0.25) / q_test)
kernel = 4 * pi / q_test * np.exp(-q_test * z_test)
assert abs(float(integral) / kernel - 1) < 1e-6

# ---- Copies: reciprocal-space and real-space sums ----
n_all = np.arange(-200000, 200001)
for q, L in [(0.1, 2.0), (0.7, 3.0), (1.5, 2.0)]:
    G = 2 * pi * n_all / L
    full = np.sum(2 * q / (L * (q**2 + G**2)))
    assert abs(full / copy_factor(q, L) - 1) < 1e-5   # finite number of G
    cut = 1 - np.exp(-q * L / 2) * np.cos(pi * n_all)
    truncated = np.sum(2 * q / (L * (q**2 + G**2)) * cut)
    assert abs(truncated - 1) < 1e-5                  # finite number of G
    m = np.arange(-2000, 2001)
    phased = np.sum(np.exp(-q * L * abs(m)) * np.cos(0.4 * L * m))
    assert abs(phased / copy_factor(q, L, 0.4) - 1) < 1e-10

# ---- Small-q expansion and limit ----
qs, Ls, Ss, rs = sp.symbols("q L S r", positive=True)
y_sym = qs * (sp.exp(qs * Ls) + 1) / (sp.exp(qs * Ls) - 1)
y_series = sp.series(y_sym, qs, 0, 3).removeO()
assert sp.simplify(y_series - (2 / Ls + qs**2 * Ls / 6)) == 0
gamma_sym = (Ss * y_series / (1 + rs * y_series)).subs(qs, 0)
assert sp.simplify(gamma_sym - 2 * Ss / (Ls + 2 * rs)) == 0


# ---- Microscopic lattice of point dipoles, square cell of side 1 ----
def dipole_fields(q, k, L, eta=2.0):
    """Ewald sum: xx and yy force on a unit charge at a site per unit dipole."""
    gmax = 12 * eta
    nxy = int(np.ceil(gmax / (2 * pi))) + 1
    nz = int(np.ceil(gmax * L / (2 * pi))) + 1
    i = np.arange(-nxy, nxy + 1)
    j = np.arange(-nz, nz + 1)
    gx = (q + 2 * pi * i)[:, None, None]
    gy = (2 * pi * i)[None, :, None]
    gz = (k + 2 * pi * j / L)[None, None, :]
    g2 = gx**2 + gy**2 + gz**2
    weight = np.exp(-g2 / (4 * eta**2)) / g2
    recip = [-8 * pi / L * np.sum(weight * g**2) for g in (gx, gy)]
    nr = int(np.ceil(8 / eta))
    nrz = int(np.ceil(8 / (eta * L)))
    X, Y, N = np.meshgrid(np.arange(-nr, nr + 1), np.arange(-nr, nr + 1),
                          np.arange(-nrz, nrz + 1), indexing="ij")
    keep = (X**2 + Y**2 + N**2) > 0
    X, Y, Zc = X[keep] * 1.0, Y[keep] * 1.0, N[keep] * L
    R = np.sqrt(X**2 + Y**2 + Zc**2)
    gauss = 2 * eta / np.sqrt(pi) * np.exp(-(eta * R)**2)
    B = erfc(eta * R) / R**3 + gauss / R**2
    C = 3 * erfc(eta * R) / R**3 + gauss * (3 / R**2 + 2 * eta**2)
    phase = np.cos(q * X + k * Zc)
    real = [2 * np.sum(phase * (C * c**2 / R**2 - B)) for c in (X, Y)]
    self_term = 8 * eta**3 / (3 * np.sqrt(pi))
    return np.array(recip) + np.array(real) + self_term


first = dipole_fields(0.02, 0.0, 3.0, 2.0)
second = dipole_fields(0.02, 0.0, 3.0, 2.6)
assert np.allclose(first, second, rtol=1e-8, atol=1e-8)
# Direct lattice sum for zero macroscopic field, with continuum tail.
ii = np.arange(-400, 401)
rad2 = (ii[:, None]**2 + ii[None, :]**2).astype(float)
inside = (rad2 > 0) & (rad2 <= 400**2)
direct = np.sum(rad2[inside]**-1.5) + 2 * pi / 400
assert abs(dipole_fields(0.005, 0.0, 500.0)[1] / direct - 1) < 2e-3

# Direction dependence; tolerance allows analytic corrections of order q*a.
for q, k, L in [(0.01, 0.05, 20.0), (0.005, 0.005, 3.0), (0.02, 0.0, 100.0)]:
    Tx, Ty = dipole_fields(q, k, L)
    assert abs((Tx - Ty) / (-4 * pi * q * copy_factor(q, L, k)) - 1) < 0.02


def lattice_shift(q, L, alpha):
    """LO minus TO squared frequency, bare charge 1, mass 1, spring 25."""
    squares = []
    for T in dipole_fields(q, 0.0, L):
        stiffness = np.array([[25 - T, -T], [-T, 1 / alpha - T]])
        squares.append(1 / np.linalg.inv(stiffness)[0, 0])
    assert min(squares) > 0
    return squares[0] - squares[1]


q_lat, L_lat, alpha_lat = 0.02, 3.0, 0.04
rigid_ratio = (lattice_shift(q_lat, L_lat, 1e-9)
               / lattice_shift(q_lat, 500.0, 1e-9))
soft_ratio = (lattice_shift(q_lat, L_lat, alpha_lat)
              / lattice_shift(q_lat, 500.0, alpha_lat))
c_lat = copy_factor(q_lat, L_lat)
T0 = dipole_fields(q_lat, 0.0, 500.0)[1]
Z_lat = 1 / (1 - alpha_lat * T0)
r_lat = 4 * pi * alpha_lat * Z_lat
S_lat = 4 * pi * Z_lat**2
soft_formula = c_lat * (1 + r_lat * q_lat) / (1 + r_lat * q_lat * c_lat)
assert abs(rigid_ratio / c_lat - 1) < 0.02            # order q*a corrections
assert abs(soft_ratio / soft_formula - 1) < 0.02      # order q*a corrections
assert abs(soft_ratio / c_lat - 1) > 0.2              # plain coth fails here
for L in (3.0, 20.0, 100.0):
    y = q_lat * copy_factor(q_lat, L)
    found = lattice_shift(q_lat, L, alpha_lat)
    assert abs(found / squared_shift(y, S_lat, r_lat) - 1) < 0.02
gamma_lat = lattice_shift(0.001, L_lat, alpha_lat)
gamma_formula = 2 * S_lat / (L_lat + 2 * r_lat)
assert abs(gamma_lat / gamma_formula - 1) < 0.005

# ---- Worked example: rough values, regime of monolayer HfS2 ----
a_nm, Z_born, r_nm, w_to, L_nm = 0.36, 5.5, 1.5, 20.0, 2.0
mass_hf, mass_s = 178.49, 32.06
area = np.sqrt(3) / 2 * a_nm**2
mu_u = mass_hf * 2 * mass_s / (mass_hf + 2 * mass_s)
bohr = const.physical_constants["Bohr radius"][0] * 1e9
ry_mev = const.physical_constants["Rydberg constant times hc in eV"][0] * 1e3
u_in_me = const.atomic_mass / const.m_e


def strength(charge, area_nm2, mass_me):
    """4*pi*Z^2/(A*mu) in Ry^2*bohr; Rydberg mass is mass/(2*m_e)."""
    return 4 * pi * charge**2 / (area_nm2 / bohr**2 * mass_me / 2)


S_ry = strength(Z_born, area, mu_u * u_in_me)
S_mev = S_ry * ry_mev**2 * bohr
S_si = (Z_born * const.e)**2 / (2 * const.epsilon_0 * area * 1e-18
                                * mu_u * const.atomic_mass)
S_check = S_si * (const.hbar / const.e * 1e3)**2 * 1e9
assert abs(S_mev / S_check - 1) < 1e-7


def lo_from_y(y):
    return np.sqrt(w_to**2 + squared_shift(y, S_mev, r_nm))


def lo_energy(q, L):
    return lo_from_y(q * copy_factor(q, L))


gamma_split = lo_from_y(2 / L_nm) - w_to
assert abs(lo_energy(1e-4, L_nm) - w_to - gamma_split) < 1e-4

print("Microscopic lattice test (lengths in lattice constants)")
print(f"q, L: {q_lat}, {L_lat}; coth(qL/2) = {c_lat:.3f}")
print(f"shift ratio, rigid ions: {rigid_ratio:.3f}")
print(f"shift ratio, polarizable: {soft_ratio:.3f}")
print(f"screened formula for it: {soft_formula:.3f}")
print(f"Gamma shift lattice/formula: {gamma_lat / gamma_formula:.5f}")
print("Example inputs (rough, HfS2-monolayer regime)")
print(f"lattice constant {a_nm} nm, cell area {area:.4f} nm^2")
print(f"Born charge {Z_born} e, screening length {r_nm} nm")
print(f"masses Hf {mass_hf} u, S {mass_s} u; reduced {mu_u:.2f} u")
print(f"TO energy {w_to} meV, layer spacing {L_nm} nm")
print(f"S = {S_ry:.5e} Ry^2 bohr = {S_mev:.1f} meV^2 nm")
print(f"cell dielectric constant 1+2r/L = {1 + 2 * r_nm / L_nm:.2f}")
print("q(1/nm)  coth  shift ratio  LO single(meV)  LO periodic(meV)")
for q in (0.01, 0.03, 0.1, 0.3, 1.0):
    single, periodic = lo_energy(q, np.inf), lo_energy(q, L_nm)
    ratio = (periodic**2 - w_to**2) / (single**2 - w_to**2)
    print(f"{q:5.2f} {copy_factor(q, L_nm):8.3f} {ratio:8.3f}"
          f" {single:8.3f} {periodic:8.3f}")
print(f"Gamma squared shift: {2 * S_mev / (L_nm + 2 * r_nm):.1f} meV^2")
print(f"Gamma LO energy: {w_to + gamma_split:.3f} meV")
print(f"Gamma splitting: {gamma_split:.3f} meV = {gamma_split / ry_mev:.4e} Ry")
print(f"Gamma splitting, 45 deg from z: {lo_from_y(1 / L_nm) - w_to:.3f} meV")
for L in (4.0, 8.0, 16.0):
    print(f"Gamma splitting at L = {L:.0f} nm: {lo_from_y(2 / L) - w_to:.3f} meV")
for target in (1.0, 0.1):
    needed = brentq(lambda L: lo_from_y(2 / L) - w_to - target, 1.0, 1e5)
    print(f"L for Gamma splitting {target} meV: {needed:.1f} nm")
q_ref = 0.1
L_ok = brentq(lambda L: lo_energy(q_ref, L) - lo_energy(q_ref, np.inf) - 0.1,
              2.0, 500.0)
print(f"L for LO error 0.1 meV at q = {q_ref}/nm: {L_ok:.1f} nm")

# ---- Sizes of neglected effects ----
# Uniform polarization profile of thickness t.
t_nm, q_thick = 0.3, 1.0
G = 2 * pi * n_all / L_nm
thick_sum = np.sum(2 * q_thick / (L_nm * (q_thick**2 + G**2))
                   * np.sinc(G * t_nm / (2 * pi))**2)
x = q_thick * t_nm
own = 2 / x * (1 - (1 - np.exp(-x)) / x)
outer = np.sinh(x / 2) / (x / 2)
thick_factor = own + 2 * outer**2 / np.expm1(q_thick * L_nm)
assert abs(thick_sum / thick_factor - 1) < 1e-6
print("Neglected effects")
print(f"thickness {t_nm} nm, q = {q_thick}/nm: kernel factor {thick_factor:.4f}")
thick_change = lo_from_y(q_thick * thick_factor) - lo_energy(q_thick, L_nm)
print(f"  periodic LO changes by {thick_change:.3f} meV")

# Substrate half-space: solve the potential equation across the interface.
eps_sub = 2.1
dz, half = 0.005, 2400
eps_edge = np.where(np.arange(2 * half + 2) <= half, eps_sub, 1.0)
left, right = eps_edge[:-1], eps_edge[1:]
bands = np.zeros((3, 2 * half + 1))
bands[0, 1:] = -right[:-1] / dz
bands[1] = (left + right) / dz + (left + right) / 2 * dz
bands[2, :-1] = -left[1:] / dz
source = np.zeros(2 * half + 1)
source[half] = 1.0
potential = solve_banded((1, 1), bands, source)
assert abs(potential[half] * (1 + eps_sub) - 1) < 1e-4  # grid spacing error
kappa = (1 + eps_sub) / 2
lo_sub = np.sqrt(w_to**2 + S_mev * q_ref / (kappa + r_nm * q_ref))
print(f"single-sheet LO at q = {q_ref}/nm: {lo_energy(q_ref, np.inf):.3f} meV")
print(f"  on oxide (rough eps {eps_sub}): {lo_sub:.3f} meV")

# Free carriers: plasmon coupled to LO mode in one sheet.
m_light, m_heavy, valleys, temperature = 0.25, 2.0, 3, 300.0
m_cond = 2 / (1 / m_light + 1 / m_heavy)
m_dos = np.sqrt(m_light * m_heavy)
kT = const.k * temperature / const.e * 1e3
h2_over_me = const.hbar**2 / const.m_e / const.e * 1e3 * 1e18
print(f"rough valley masses {m_light}, {m_heavy} m_e; {valleys} valleys")
print(f"conductivity mass {m_cond:.3f} m_e; kT at 300 K {kT:.2f} meV")
for density_cm in (1e10, 1e12):
    density = density_cm * 1e-14
    W = strength(1.0, 1 / density, m_cond) * ry_mev**2 * bohr
    screen = 1 + r_nm * q_ref
    D, P = S_mev * q_ref / screen, W * q_ref / screen
    modes2 = np.linalg.eigvalsh([[w_to**2 + D, np.sqrt(D * P)],
                                 [np.sqrt(D * P), P]])
    for w2 in modes2:
        terms = (screen, S_mev * q_ref / (w_to**2 - w2), -W * q_ref / w2)
        assert abs(sum(terms)) < 1e-8 * max(abs(v) for v in terms)
    low, high = np.sqrt(modes2)
    fermi = 2 * pi * h2_over_me * density / (2 * valleys * m_dos)
    print(f"n = {density_cm:.0e} cm^-2: plasmon {np.sqrt(P):.2f} meV")
    print(f"  coupled modes {low:.2f}, {high:.2f} meV; E_F(T=0) {fermi:.3f} meV")
thermal = q_ref * np.sqrt(kT * h2_over_me / m_light)
print(f"thermal hbar*q*v, light axis, q = {q_ref}/nm: {thermal:.2f} meV")
q_light = w_to * 1e-3 * const.e / (const.hbar * const.c) * 1e-9
print(f"retardation matters below about q = {q_light:.2e} 1/nm")
print(f"TO dispersion scale (qa)^2*w_TO: {(q_ref * a_nm)**2 * w_to:.4f} meV")
print("verified")
```

Output:

```
Microscopic lattice test (lengths in lattice constants)
q, L: 0.02, 3.0; coth(qL/2) = 33.343
shift ratio, rigid ions: 33.411
shift ratio, polarizable: 22.255
screened formula for it: 22.211
Gamma shift lattice/formula: 0.99999
Example inputs (rough, HfS2-monolayer regime)
lattice constant 0.36 nm, cell area 0.1122 nm^2
Born charge 5.5 e, screening length 1.5 nm
masses Hf 178.49 u, S 32.06 u; reduced 47.17 u
TO energy 20.0 meV, layer spacing 2.0 nm
S = 2.20584e-04 Ry^2 bohr = 2160.8 meV^2 nm
cell dielectric constant 1+2r/L = 2.50
q(1/nm)  coth  shift ratio  LO single(meV)  LO periodic(meV)
 0.01  100.003   40.601   20.525   35.557
 0.03   33.343   13.935   21.495   35.559
 0.10   10.033    4.606   24.247   35.573
 0.30    3.433    1.956   29.104   35.699
 1.00    1.313    1.105   35.557   36.816
Gamma squared shift: 864.3 meV^2
Gamma LO energy: 35.557 meV
Gamma splitting: 15.557 meV = 1.1434e-03 Ry
Gamma splitting, 45 deg from z: 11.896 meV
Gamma splitting at L = 4 nm: 11.896 meV
Gamma splitting at L = 8 nm: 8.158 meV
Gamma splitting at L = 16 nm: 5.049 meV
L for Gamma splitting 1.0 meV: 102.4 nm
L for Gamma splitting 0.1 meV: 1074.7 nm
L for LO error 0.1 meV at q = 0.1/nm: 42.2 nm
Neglected effects
thickness 0.3 nm, q = 1.0/nm: kernel factor 1.2225
  periodic LO changes by -0.317 meV
single-sheet LO at q = 0.1/nm: 24.247 meV
  on oxide (rough eps 2.1): 22.959 meV
rough valley masses 0.25, 2.0 m_e; 3 valleys
conductivity mass 0.444 m_e; kT at 300 K 25.85 meV
n = 1e+10 cm^-2: plasmon 3.67 meV
  coupled modes 3.02, 24.34 meV; E_F(T=0) 0.011 meV
n = 1e+12 cm^-2: plasmon 36.73 meV
  coupled modes 18.37, 39.99 meV; E_F(T=0) 1.128 meV
thermal hbar*q*v, light axis, q = 0.1/nm: 8.88 meV
retardation matters below about q = 1.01e-04 1/nm
TO dispersion scale (qa)^2*w_TO: 0.0259 meV
verified
```
